**Band-edge displacements in n-type 4H-SiC: a leading-order model**

For $10^{19}$ ionized donors per cubic centimetre, the program finds displacements of $-40.9$ meV for the conduction edge and $+59.0$ meV for the valence edge, or 41% and 59% of a 99.9 meV narrowing. The coefficients $A_c$, $B_c$, $A_v$ and $B_v$ multiply the powers $1/3$, $1/2$, $1/4$ and $1/2$ of the donor density in units of $10^{18}\,\mathrm{cm^{-3}}$. They are computed from rough band parameters, not fitted to measurements. The program asserts agreement of the exchange term with a real-space exchange-hole integral, of the plasma term with an imaginary-frequency self-energy, and of the donor terms with weak-potential scattering lengths. It also tests the Lindhard function, thermal screening, the limits of finite-temperature exchange and the high-density logarithm of the correlation energy. The output shows that donor scattering is too strong for second-order theory to be reliable, and that the electron gas is not strongly degenerate at 300 K. The shares therefore belong to the zero-temperature model and are not a firm prediction for a device.

## Verification by program

```python
"""Band-edge displacements of n-type 4H-SiC from a leading-order model.
Result under test, x = ionized donor density / (1e18 cm^-3):
  conduction edge: -(A_c x^(1/3) + B_c x^(1/2))
  valence edge:    +(A_v x^(1/4) + B_v x^(1/2))
A_c: exchange averaged over occupied states; A_v: hole-plasmon coupling;
B_c, B_v: second-order scattering by screened donors.
Coefficients are computed from rough band parameters, not taken from a fit.
Hartree atomic units inside; m = mass, eps = dielectric constant,
kf = Fermi wave number, kappa = inverse screening length.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, spherical_jn

BOHR = const.physical_constants["Bohr radius"][0]
HARTREE = const.physical_constants["Hartree energy"][0]
MEV = 1000 * HARTREE / const.e
VALLEYS = 3
MASSES = np.array([0.6, 0.3, 0.3])
ME = float(np.prod(MASSES) ** (1 / 3))
MH = 1.0
EPS = 10.0
DENSITY_CM = 1e19
TEMPERATURE = 300.0


def to_au(density_cm):
    return density_cm * 1e6 * BOHR**3


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def fermi_k(n, valleys=VALLEYS):
    return (3 * np.pi**2 * n / valleys) ** (1 / 3)


def screening_k(n, m=ME, eps=EPS, valleys=VALLEYS):
    return np.sqrt(4 * valleys * m * fermi_k(n, valleys) / (np.pi * eps))


def plasmon(n):
    return np.sqrt(4 * np.pi * n / (EPS * ME))


def pole_shift(n, kappa=None):
    """Hole shift; a finite kappa adds the screening dispersion."""
    wp = plasmon(n)
    scale = np.sqrt(2 * ME * wp)
    slope = 0.0 if kappa is None else (scale / kappa) ** 2

    def integrand(y):
        w = np.sqrt(1 + slope * y**2 + y**4)
        return 1 / (w * (w + y**2 * ME / MH))

    return scale / (np.pi * EPS) * quad(integrand, 0, np.inf)[0]


def donor_shift(n, m, kappa):
    return 4 * np.pi * n * m / (EPS**2 * kappa**3)


def components(density_cm):
    n = to_au(density_cm)
    kappa = screening_k(n)
    return np.array([1.5 * fermi_k(n) / (np.pi * EPS),
                     donor_shift(n, ME, kappa), pole_shift(n),
                     donor_shift(n, MH, kappa)])


# Coefficients at 1e18 cm^-3, carried to the example by the power laws.
coefficients = components(1e18)
powers = np.array([1 / 3, 1 / 2, 1 / 4, 1 / 2])
exchange, donor_c, plasma_v, donor_v = (
    coefficients * (DENSITY_CM / 1e18) ** powers)
n = to_au(DENSITY_CM)
kf = fermi_k(n)
kappa = screening_k(n)
wp = plasmon(n)
ef = kf**2 / (2 * ME)
n_one = n / (2 * VALLEYS)

# Exchange from the real-space exchange hole of one spin and valley.
hole_integral = quad(lambda x: spherical_jn(1, x) ** 2 / x,
                     0, 200, limit=1000)[0]
exchange_real = 36 * np.pi * n_one / (EPS * kf**2) * hole_integral
assert abs(exchange_real / exchange - 1) < 2e-4


def exchange_at(k):
    """Exchange magnitude at wave number k, in units of kf."""
    def integrand(p):
        return p * np.log(abs((k + p) / (k - p)))
    if k < 1:
        value = quad(integrand, 0, k)[0] + quad(integrand, k, 1)[0]
    else:
        value = quad(integrand, 0, 1)[0]
    return kf * value / (np.pi * EPS * k)


exchange_bottom = 2 * kf / (np.pi * EPS)
exchange_surface = kf / (np.pi * EPS)
assert abs(exchange_at(0.01) / exchange_bottom - 1) < 1e-3
assert abs(exchange_at(1.0) / exchange_surface - 1) < 1e-5


def lindhard(q, u):
    """Density response over its static long-wave value.
    q in units of kf; imaginary frequency = u * q * Fermi velocity."""
    log_term = np.log1p(2 * q / ((1 - q / 2) ** 2 + u**2))
    angles = np.arctan2(1 + q / 2, u) + np.arctan2(1 - q / 2, u)
    # For q > 2 and u > 0 arctan2 gives the required negative angle.
    return 0.5 * (1 + (1 + u**2 - q**2 / 4) / (2 * q) * log_term
                  - u * angles)


# Lindhard function from its defining sum over occupied states.
kk, wk = gauss(0, 1, 100)
cc, wc = gauss(-1, 1, 100)
q_test, u_test = 1.3, 0.7
gap = kk[:, None] * q_test * cc + q_test**2 / 2
response = kk[:, None] ** 2 * gap / (gap**2 + (u_test * q_test) ** 2)
assert abs(wk @ response @ wc / lindhard(q_test, u_test) - 1) < 1e-8


def hole_self_energy(full_rpa):
    """Hole shift from screening on the imaginary frequency axis."""
    t, wt = gauss(0, 1, 240)
    angle, wa = gauss(0, np.pi / 2, 240)
    scale = np.sqrt(2 * ME * wp)
    q = (scale * t / (1 - t))[:, None]
    wq = wt * scale / (1 - t) ** 2
    freq = q**2 / (2 * MH) * np.tan(angle)
    if full_rpa:
        u = freq * ME / (q * kf)
        y = kappa**2 * lindhard(q / kf, u) / q**2
        screened = y / (1 + y)
    else:
        screened = wp**2 / (freq**2 + wp**2 + (q**2 / (2 * ME)) ** 2)
    return 2 / (np.pi**2 * EPS) * (wq @ screened @ wa)


assert abs(hole_self_energy(False) / plasma_v - 1) < 5e-4
plasma_rpa = hole_self_energy(True)


def radial_end(g, end=35.0):
    """Zero-energy radial wave in g*exp(-x)/x, x = kappa*r."""
    start = 1e-8
    sol = solve_ivp(lambda x, y: [y[1], g * np.exp(-x) / x * y[0]],
                    (start, end), [start, 1 + g * start],
                    method="DOP853", rtol=1e-11, atol=1e-13)
    return sol.y[0, -1], sol.y[1, -1], end


def scattering_length(g):
    value, slope, end = radial_end(g)
    return end - value / slope


def coupling(m, screen):
    return 2 * m / (EPS * screen)


# Weak donors of both signs isolate the second-order energy.
for mass, expected in ((ME, donor_c), (MH, donor_v)):
    z = 0.01
    g = coupling(mass, kappa)
    even = (scattering_length(z * g) + scattering_length(-z * g)) / 2
    energy = 2 * np.pi * n * even / (mass * kappa * z**2)
    assert abs(-energy / expected - 1) < 3e-3

g_e, g_h = coupling(ME, kappa), coupling(MH, kappa)
critical = brentq(lambda g: radial_end(-g)[1], 1.0, 2.5)
assert g_e < critical
length_e, length_h = scattering_length(-g_e), scattering_length(g_h)
full_c = -2 * np.pi * n * (length_e + g_e) / (ME * kappa)
full_v = -2 * np.pi * n * (length_h - g_h) / (MH * kappa)
assert full_c > donor_c and full_v < donor_v


# Finite-temperature electron gas.
def thermal_gas(temp):
    k, w = gauss(0, np.sqrt(2 * ME * (ef + 40 * temp)), 500)

    def density(mu):
        occ = expit((mu - k**2 / (2 * ME)) / temp)
        return VALLEYS / np.pi**2 * (w @ (k**2 * occ))

    mu = brentq(lambda v: density(v) / n - 1, -20 * temp, ef + 5 * temp)
    occ = expit((mu - k**2 / (2 * ME)) / temp)
    states = VALLEYS * ME / np.pi**2 * (w @ occ)
    step = 1e-3 * temp
    numeric = (density(mu + step) - density(mu - step)) / (2 * step)
    assert abs(numeric / states - 1) < 1e-5
    r, wr = gauss(0, 40 / np.sqrt(kf**2 + 2 * ME * temp), 400)
    rho = np.sin(np.outer(r, k)) @ (w * k * occ) / (2 * np.pi**2 * r)
    shift = 4 * np.pi / (EPS * n_one) * (wr @ (r * rho**2))
    return mu, np.sqrt(4 * np.pi * states / EPS), shift


hot = 20 * ef
classical = 2 * np.pi * n_one / (EPS * ME * hot)
assert abs(thermal_gas(hot)[2] / classical - 1) < 0.01
assert abs(thermal_gas(0.03 * ef)[2] / exchange - 1) < 0.02
kt = const.k * TEMPERATURE / HARTREE
mu_t, kappa_t, exchange_t = thermal_gas(kt)
g_e_t = coupling(ME, kappa_t)


def correlation(density, m, eps, valleys):
    """RPA correlation energy per electron."""
    k0 = fermi_k(density, valleys)
    s2 = (screening_k(density, m, eps, valleys) / k0) ** 2
    lq, wq = gauss(np.log(1e-5), np.log(200), 360)
    lu, wu = gauss(np.log(1e-5), np.log(1e5), 360)
    q, u = np.exp(lq)[:, None], np.exp(lu)
    y = s2 * lindhard(q, u) / q**2
    small = -y**2 / 2 + y**3 / 3 - y**4 / 4
    ring = np.where(abs(y) < 1e-3, small,
                    np.log1p(np.maximum(y, 0)) - y)
    total = (wq * np.exp(4 * lq)) @ ring @ (wu * u)
    return k0**5 / (4 * np.pi**3 * m * density) * total


# Known logarithm of the dense one-valley gas.
def dense(rs):
    return correlation(3 / (4 * np.pi * rs**3), 1.0, 1.0, 1)


log_slope = (dense(2e-3) - dense(1e-3)) / np.log(2)
assert abs(log_slope / ((1 - np.log(2)) / np.pi**2) - 1) < 0.03
h = 0.02
mu_corr = ((1 + h) * correlation(n * (1 + h), ME, EPS, VALLEYS)
           - (1 - h) * correlation(n * (1 - h), ME, EPS, VALLEYS)) / (2 * h)


# Other neglected effects.
def static_integrand(q):
    return 1 / (q**2 + (kappa / kf) ** 2 * lindhard(q, 0.0)) ** 2


static = (quad(static_integrand, 0, 2)[0]
          + quad(static_integrand, 2, np.inf)[0])
lindhard_factor = static * 4 * (kappa / kf) ** 3 / np.pi
anisotropy = quad(lambda c: ME / (MASSES[0] * c**2
                  + MASSES[1] * (1 - c**2)), 0, 1)[0]

shift_c, shift_v = exchange + donor_c, plasma_v + donor_v
narrowing = shift_c + shift_v


def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"Ionized donors: {DENSITY_CM:.1e} cm^-3")
show("Valleys", VALLEYS, digits=0)
print("Principal electron masses:", *MASSES, "m0")
show("Mean electron mass", ME, "m0", 3)
show("Hole mass", MH, "m0")
show("Dielectric constant", EPS)
show("Fermi wave number", kf, "1/bohr", 5)
show("Screening wave number, 0 K", kappa, "1/bohr", 5)
show("Fermi energy, 0 K", ef * MEV, "meV")
show("Plasmon energy", wp * MEV, "meV")
for name, value in zip(("A_c", "B_c", "A_v", "B_v"), coefficients):
    show("Coefficient " + name, value * MEV, "meV", 3)
show("Conduction, exchange part", -exchange * MEV, "meV")
show("Conduction, donor part", -donor_c * MEV, "meV")
show("Valence, plasma part", plasma_v * MEV, "meV")
show("Valence, donor part", donor_v * MEV, "meV")
show("Conduction-edge displacement", -shift_c * MEV, "meV")
show("Valence-edge displacement", shift_v * MEV, "meV")
show("Band-gap narrowing", narrowing * MEV, "meV")
show("Band-gap narrowing", narrowing * MEV / 1000, "eV", 4)
show("Conduction share", 100 * shift_c / narrowing, "%", 1)
show("Valence share", 100 * shift_v / narrowing, "%", 1)
show("Exchange at band bottom", -exchange_bottom * MEV, "meV")
show("Exchange at Fermi surface", -exchange_surface * MEV, "meV")
show("RPA correlation chemical potential", mu_corr * MEV, "meV")
show("Fermi-surface exchange plus correlation",
     (mu_corr - exchange_surface) * MEV, "meV")
show("Valence plasma part, full RPA, 0 K", plasma_rpa * MEV, "meV")
show("Temperature of use", TEMPERATURE, "K", 0)
show("Thermal energy", kt * MEV, "meV")
show("Chemical potential from unshifted edge", mu_t * MEV, "meV")
show("Screening wave number, 300 K", kappa_t, "1/bohr", 5)
show("Mean exchange, 300 K", -exchange_t * MEV, "meV")
show("Valence plasma, dispersive pole, 0 K screening",
     pole_shift(n, kappa) * MEV, "meV")
show("Valence plasma, dispersive pole, 300 K screening",
     pole_shift(n, kappa_t) * MEV, "meV")
show("Second-order conduction donor part, 300 K",
     -donor_shift(n, ME, kappa_t) * MEV, "meV")
show("Second-order valence donor part, 300 K",
     donor_shift(n, MH, kappa_t) * MEV, "meV")
show("Lindhard/Thomas-Fermi donor-term ratio", lindhard_factor, digits=3)
show("Anisotropic/isotropic exchange ratio", anisotropy, digits=3)
show("Electron-donor coupling, 0 K", g_e, digits=3)
show("Electron-donor coupling, 300 K", g_e_t, digits=3)
show("Critical coupling for a bound state", critical, digits=3)
show("Hole-donor coupling, 0 K", g_h, digits=3)
show("Single-donor full conduction part, 0 K", -full_c * MEV, "meV")
show("Single-donor full valence part, 0 K", full_v * MEV, "meV")
show("Electron scattering length, 0 K", length_e / kappa, "bohr", 1)
show("Mean donor spacing N^(-1/3)", n ** (-1 / 3), "bohr", 1)
show("N^(1/3) times donor Bohr radius", n ** (1 / 3) * EPS / ME, digits=3)
print("verified")
```

Running it gives:

```
Ionized donors: 1.0e+19 cm^-3
Valleys: 3
Principal electron masses: 0.6 0.3 0.3 m0
Mean electron mass: 0.378 m0
Hole mass: 1.00 m0
Dielectric constant: 10.00
Fermi wave number: 0.02446 1/bohr
Screening wave number, 0 K: 0.05942 1/bohr
Fermi energy, 0 K: 21.53 meV
Plasmon energy: 60.40 meV
Coefficient A_c: 14.748 meV
Coefficient B_c: 2.887 meV
Coefficient A_v: 19.583 meV
Coefficient B_v: 7.638 meV
Conduction, exchange part: -31.77 meV
Conduction, donor part: -9.13 meV
Valence, plasma part: 34.82 meV
Valence, donor part: 24.15 meV
Conduction-edge displacement: -40.90 meV
Valence-edge displacement: 58.98 meV
Band-gap narrowing: 99.88 meV
Band-gap narrowing: 0.0999 eV
Conduction share: 41.0 %
Valence share: 59.0 %
Exchange at band bottom: -42.36 meV
Exchange at Fermi surface: -21.18 meV
RPA correlation chemical potential: -11.65 meV
Fermi-surface exchange plus correlation: -32.83 meV
Valence plasma part, full RPA, 0 K: 33.93 meV
Temperature of use: 300 K
Thermal energy: 25.85 meV
Chemical potential from unshifted edge: -9.27 meV
Screening wave number, 300 K: 0.04043 1/bohr
Mean exchange, 300 K: -10.40 meV
Valence plasma, dispersive pole, 0 K screening: 31.74 meV
Valence plasma, dispersive pole, 300 K screening: 29.04 meV
Second-order conduction donor part, 300 K: -28.97 meV
Second-order valence donor part, 300 K: 76.66 meV
Lindhard/Thomas-Fermi donor-term ratio: 1.398
Anisotropic/isotropic exchange ratio: 0.990
Electron-donor coupling, 0 K: 1.272
Electron-donor coupling, 300 K: 1.870
Critical coupling for a bound state: 1.680
Hole-donor coupling, 0 K: 3.366
Single-donor full conduction part, 0 K: -36.47 meV
Single-donor full valence part, 0 K: 8.41 meV
Electron scattering length, 0 K: -75.8 bohr
Mean donor spacing N^(-1/3): 87.7 bohr
N^(1/3) times donor Bohr radius: 0.302
verified
```
